# Solvation Loss of a Monovalent Ion in a Low-Permittivity Dielectric

## Problem

A copper ion that leaves a metal line and enters the surrounding insulator polarises that insulator, and the polarisation lowers the ion's free energy. Replacing a dense dielectric by one of lower permittivity reduces this stabilisation.

Model the ion as a sphere of Born radius $a=0.77$ angstrom with charge $q=+1$. The insulator is a linear, isotropic, uniform and unbounded medium. By how much, in electronvolts, does the ion's solvation free energy weaken when the relative permittivity falls from $\varepsilon_1=3.9$ to $\varepsilon_2=2.5$ at fixed radius? What does the answer say about copper drift?

Hartree atomic units are used, so that $4\pi\varepsilon_0=1$, the elementary charge is 1 and vacuum has $\varepsilon=1$. The permittivities are static ones: the medium has time to relax fully around the ion.

## A tempting solution

Outside a charged sphere the potential is that of a point charge, reduced by the permittivity. At the surface of the ion it is

$$
\phi(a)=\frac{q}{\varepsilon a}.
$$

A charge $q$ at potential $\phi$ has the energy $q\phi$, so the ion has the energy

$$
U(\varepsilon)=q\,\phi(a)=\frac{q^2}{\varepsilon a}.
$$

The change between the two media is then

$$
U(\varepsilon_2)-U(\varepsilon_1)=\frac{q^2}{a}\left(\frac{1}{\varepsilon_2}-\frac{1}{\varepsilon_1}\right).
$$

The radius is 1.45509 bohr and the difference of reciprocals is $0.400000-0.256410=0.143590$. This gives

$$
\frac{0.143590}{1.45509}=0.0987\ \text{hartree},
$$

or about 2.69 eV.

## Where it goes wrong

The potential $\phi(a)$ is correct. The sign of the change is correct too, and so is its dependence on radius and permittivity. The fault is the step $U=q\phi$.

The product $q\phi$ is the work needed to bring a charge $q$ to a place where the potential $\phi$ already exists and stays fixed while the charge arrives. That would hold if other, immovable charges produced $\phi$. Here the ion's own charge produces it. When the sphere is still neutral there is no potential, and the first small portion of charge arrives at no cost. The full potential $q/(\varepsilon a)$ is met by the last portion alone. Since the potential grows in proportion to the charge already present, its average during charging is half the final value, and the work is $\tfrac12 q\phi(a)$.

The same factor can be seen from the side of the medium. Let one amplitude $p$ describe how strongly the medium is polarised. Creating the polarisation costs $p^2/(2\chi)$, where $\chi$ measures how easily the medium responds, and its attraction to the ion contributes $-gqp$, where $g$ is a coupling constant:

$$
F(p)=\frac{p^2}{2\chi}-gqp .
$$

The medium settles where $dF/dp=p/\chi-gq=0$, so $p=\chi gq$. At this point the attraction is $-\chi g^2q^2$ and the cost of polarising is $+\tfrac12\chi g^2q^2$. Their sum is

$$
F_{\min}=-\tfrac12\chi g^2q^2 .
$$

Half of the attraction has been spent on polarising the medium. Multiplying the full charge by the full potential counts the attraction and leaves out this cost.

## Right solution

### Potential during charging

Suppose that the sphere carries a partial charge $q'$ between 0 and $q$, spread evenly over its surface. By symmetry the field is radial. Gauss's law for the displacement $D=\varepsilon E$ through a sphere of radius $r>a$ reads

$$
4\pi r^2\,\varepsilon E(r)=4\pi q' ,
$$

and therefore

$$
E(r)=\frac{q'}{\varepsilon r^2}.
$$

With the potential set to zero far away, its value at the surface is

$$
\phi(a)=\int_a^\infty\frac{q'}{\varepsilon r^2}\,dr
=\frac{q'}{\varepsilon}\left[-\frac1r\right]_a^\infty
=\frac{q'}{\varepsilon a}.
$$

### Work of charging

Adding a further charge $dq'$ costs $\phi(a)\,dq'$. The change of the potential caused by $dq'$ itself contributes a term of second order, which vanishes in the integral. The total work is

$$
W(\varepsilon)=\int_0^q\frac{q'}{\varepsilon a}\,dq'
=\frac{1}{\varepsilon a}\,\frac{q^2}{2}
=\frac{q^2}{2\varepsilon a}.
$$

The charging is slow and takes place at constant temperature, so this reversible work is a change of free energy. If $\varepsilon$ varies with temperature, the free energy has an entropy part and is not the same as the internal energy.

The energy stored in the field provides a check that does not use the charging argument. In a linear medium the energy density, including the energy held in the polarisation, is $\varepsilon E^2/(8\pi)$. With the full charge $q$ on the sphere,

$$
\int_a^\infty\frac{\varepsilon}{8\pi}\left(\frac{q}{\varepsilon r^2}\right)^2 4\pi r^2\,dr
=\frac{q^2}{2\varepsilon}\int_a^\infty\frac{dr}{r^2}
=\frac{q^2}{2\varepsilon a}.
$$

This agrees with $W(\varepsilon)$, including the factor $1/2$. It also shows why a polarisable medium lowers the energy: the squared field brings a factor $1/\varepsilon^2$, the energy density brings back one factor $\varepsilon$, and $1/\varepsilon$ remains.

### Solvation free energy

Solvation compares the ion in the medium with the same ion in vacuum. Discharge the ion in vacuum, which returns the work $W(1)$. Move the neutral sphere into the medium, and charge it there at the cost $W(\varepsilon)$. The model leaves out the cost of inserting the neutral sphere and any potential step at the surface of the dielectric. What remains is

$$
\Delta G(\varepsilon)=W(\varepsilon)-W(1)
=\frac{q^2}{2\varepsilon a}-\frac{q^2}{2a}
=-\frac{q^2}{2a}\left(1-\frac1\varepsilon\right).
$$

This is the Born formula. It gives zero for $\varepsilon=1$, as it must. For very large $\varepsilon$ it approaches $-q^2/(2a)$, the whole of the field energy that the ion had outside its surface in vacuum.

### Difference between the two media

Since $\Delta G$ is negative, "weaker" means closer to zero. Define the loss $\delta$ as the final value minus the initial one:

$$
\delta=\Delta G(\varepsilon_2)-\Delta G(\varepsilon_1)
=-\frac{q^2}{2a}\left(1-\frac1{\varepsilon_2}\right)+\frac{q^2}{2a}\left(1-\frac1{\varepsilon_1}\right).
$$

The two terms that contain the 1 cancel, which leaves

$$
\delta=\frac{q^2}{2a}\left(\frac1{\varepsilon_2}-\frac1{\varepsilon_1}\right).
$$

It is positive for $\varepsilon_2<\varepsilon_1$. The vacuum reference has dropped out, so $\delta$ is also the work of moving the ion from deep inside the first medium to deep inside the second, within the same model.

### Numbers

The prefactor is the charging work in vacuum:

$$
\frac{q^2}{2a}=\frac{1}{2\times1.45509}=0.34362\ \text{hartree}.
$$

The two solvation free energies are

$$
\Delta G(3.9)=-0.34362\times(1-0.256410)=-0.25551\ \text{hartree},
$$

$$
\Delta G(2.5)=-0.34362\times(1-0.400000)=-0.20617\ \text{hartree}.
$$

Their difference is

$$
\delta=-0.20617+0.25551=0.04934\ \text{hartree}.
$$

With 27.21139 eV per hartree,

$$
\delta=0.04934\times27.21139\ \text{eV}\approx1.34\ \text{eV}.
$$

The solvation is weakened by about 1.34 eV, half of what the tempting solution gave. A numerical solution of the radial Poisson equation, followed by numerical integration of the charging work, gives the same 0.04934 hartree; its values are in the numerical output.

## Reading the result

The loss is 19% of the solvation free energy in the denser medium, since $0.04934/0.25551=0.193$. The permittivity itself has fallen by 36%. The two percentages differ because the solvation free energy is proportional to $1-1/\varepsilon$, not to $\varepsilon$, and this factor falls only from 0.744 to 0.600. The loss itself contains the difference of the reciprocals. Over a common denominator,

$$
\frac1{\varepsilon_2}-\frac1{\varepsilon_1}=\frac{\varepsilon_1-\varepsilon_2}{\varepsilon_1\varepsilon_2}
=\frac{1.4}{9.75}=0.1436 .
$$

The same step of 1.4 therefore costs less when both permittivities are large and more when both are small. A straight-line estimate from one end is poor here. The slope is

$$
\frac{d\,\Delta G}{d\varepsilon}=-\frac{q^2}{2a}\,\frac{1}{\varepsilon^2}.
$$

Taken at 3.9, it predicts a loss of $0.34362\times1.4/3.9^2=0.032$ hartree; taken at 2.5, it predicts $0.34362\times1.4/2.5^2=0.077$ hartree. The correct value lies between them, because the magnitude of the slope rises steadily as $\varepsilon$ falls.

The loss is proportional to $q^2$. A doubly charged ion of the same radius would lose four times as much, about 0.197 hartree. A real change of charge state would also change the suitable radius, so this factor of four belongs to the fixed-radius comparison.

## Does the charge have to sit on the surface?

The derivation placed the charge on the surface of the sphere. Suppose instead that it fills the sphere uniformly and that the interior has $\varepsilon=1$ in every case. The charge within radius $r<a$ is $q r^3/a^3$, so the interior field is

$$
E(r)=\frac{1}{r^2}\,\frac{q r^3}{a^3}=\frac{q r}{a^3}.
$$

The interior field energy is

$$
\int_0^a\frac{1}{8\pi}\,\frac{q^2r^2}{a^6}\,4\pi r^2\,dr
=\frac{q^2}{2a^6}\,\frac{a^5}{5}
=\frac{q^2}{10a}.
$$

In vacuum, the exterior part $q^2/(2a)$ brings the total to

$$
\frac{q^2}{10a}+\frac{q^2}{2a}=\frac{3q^2}{5a}=0.4123\ \text{hartree},
$$

which is larger than the 0.34362 hartree of the surface charge. The additional $q^2/(10a)$ does not contain the permittivity of the medium, so it cancels from $\Delta G$ and from $\delta$. The numerical solution for the charged ball again gives a loss of 0.04934 hartree.

The cancellation needs two conditions: the charge must be spherically symmetric, so that the outside field is that of a point charge, and the interior must not change between the media. An ion whose electron cloud is distorted differently by the two surroundings does not meet them.

## How much depends on the radius

Because $\delta\propto1/a$, doubling the radius halves the loss, to 0.02467 hartree. For small changes,

$$
\frac{d\delta}{\delta}=-\frac{da}{a}.
$$

An uncertainty of 0.01 angstrom in $a$ is 1.3% of the radius and changes $\delta$ by about 0.02 eV. The second decimal of 1.34 eV therefore has a meaning for the stated radius, but hardly for a real ion. A Born radius is a parameter that marks where the continuum is taken to begin. It is not fixed by electrostatics, and it need not equal a radius derived from distances in crystals.

The formula also shows where the loss arises. Subtracting the field energies of the two media shell by shell gives

$$
\delta=\frac{q^2}{2}\left(\frac1{\varepsilon_2}-\frac1{\varepsilon_1}\right)\int_a^\infty\frac{dr}{r^2}.
$$

The part of the integral between $a$ and $2a$ is $1/a-1/(2a)=1/(2a)$, half of the total. Half of the loss thus comes from a region less than 3 bohr from the centre of the ion. On that scale the surroundings consist of a few neighbouring atoms, and a uniform permittivity is a rough description of them. The field is also very strong there. At the surface of the ion in the denser medium it is $q/(\varepsilon_1a^2)=0.121$ atomic units, or about 620 MV/cm, while insulating films break down at applied fields of the order of 10 MV/cm. A permittivity measured in weak fields need not describe the response so close to the ion. The value 1.34 eV is the answer of the Born model, not a prediction of comparable accuracy for copper in a particular film.

## A porous film: the ion in a dense pocket

A low permittivity can be reached by introducing pores. The value 2.5 is then an average over solid and empty regions, while the ion may sit in a solid part that is locally much like the denser material. As a simple picture, let the permittivity be $\varepsilon_1$ from $a$ out to a radius $R$, and $\varepsilon_2$ beyond.

There is no free charge at $R$, so Gauss's law gives $\varepsilon E=q'/r^2$ on both sides, with the local permittivity in each region. The surface potential is the sum of two integrals:

$$
\phi(a)=\int_a^R\frac{q'}{\varepsilon_1r^2}\,dr+\int_R^\infty\frac{q'}{\varepsilon_2r^2}\,dr
=\frac{q'}{\varepsilon_1}\left(\frac1a-\frac1R\right)+\frac{q'}{\varepsilon_2R}.
$$

It is still proportional to $q'$, so charging again brings a factor $1/2$:

$$
W_{\text{pocket}}=\frac{q^2}{2}\left[\frac1{\varepsilon_1}\left(\frac1a-\frac1R\right)+\frac1{\varepsilon_2R}\right].
$$

Subtract the work $q^2/(2\varepsilon_1a)$ for the uniform dense medium. The terms in $1/a$ cancel, and

$$
\delta_{\text{pocket}}=\frac{q^2}{2R}\left(\frac1{\varepsilon_2}-\frac1{\varepsilon_1}\right)=\frac aR\,\delta .
$$

For $R=a$ the pocket disappears and the full loss returns. For very large $R$ the ion no longer notices the outer medium, and the loss tends to zero. With $R=10$ bohr,

$$
\delta_{\text{pocket}}=\frac{0.143590}{2\times10}=0.00718\ \text{hartree},
$$

or about 0.20 eV. This is 15% of the loss in the uniform medium. The average permittivity of a film therefore does not determine the solvation of an ion in it: the material within the first few bohr carries most of the effect.

The opposite case is an ion at the centre of an empty pore of radius $R$. Replacing $\varepsilon_1$ by 1 in the expression for $W_{\text{pocket}}$ and subtracting the vacuum work $q^2/(2a)$ gives

$$
\Delta G_{\text{pore}}=\frac{q^2}{2}\left[\frac1a-\frac1R+\frac1{\varepsilon_2R}\right]-\frac{q^2}{2a}
=-\frac{q^2}{2R}\left(1-\frac1{\varepsilon_2}\right).
$$

For $R=10$ bohr this is $-0.05\times0.6=-0.030$ hartree, compared with $-0.20617$ hartree in the uniform medium of permittivity 2.5. In this model the centre of a pore is a very unfavourable place for the ion. An ion on the pore wall lacks the spherical symmetry used here and needs a separate calculation.

## What this says about copper drift

If all other contributions are equal, the ion's free energy is higher by $\delta$ deep inside the medium of lower permittivity than deep inside the other. This opposes the entry of ions from the metal and favours the denser dielectric where the two dielectrics meet. Close to a metal surface or to the boundary between the dielectrics, image charges make the difference smaller than $\delta$. The other contributions cannot be neglected without a separate estimate: chemical bonding to particular sites, the work of inserting the ion, and potential steps at interfaces all enter the same balance, and the Born model contains none of them.

The speed of drift is a different matter. An ion moves through a solid by passing from one site over a saddle point to the next, and its mobility depends on the free-energy difference between saddle point and site in the same material. Suppose that the medium follows the ion throughout, and that the two positions can be described by Born radii $a_{\text{site}}$ and $a_{\text{saddle}}$. The electrostatic part of the barrier is then

$$
B(\varepsilon)=\Delta G_{\text{saddle}}-\Delta G_{\text{site}}
=\frac{q^2}{2}\left(1-\frac1\varepsilon\right)\left(\frac1{a_{\text{site}}}-\frac1{a_{\text{saddle}}}\right).
$$

Lowering the permittivity changes it by

$$
B(\varepsilon_2)-B(\varepsilon_1)
=-\frac{q^2}{2}\left(\frac1{\varepsilon_2}-\frac1{\varepsilon_1}\right)\left(\frac1{a_{\text{site}}}-\frac1{a_{\text{saddle}}}\right).
$$

If the two radii are equal, the change is zero: site and saddle point both rise by $\delta$, and the barrier stays as it was. If the ion is held more closely at the site, so that $a_{\text{site}}<a_{\text{saddle}}$, this part of the barrier becomes lower in the medium of lower permittivity. In the reverse case it becomes higher. The 1.34 eV is thus a difference between two materials and must not be inserted as an activation energy for motion within one of them. How much copper drifts through a given low-permittivity film also depends on how many ions enter it, on its bonding and pore structure, and on the local electric field.

## Numbers as computed

```
Ion charge: 1 e
Born radius, given: 0.77 angstrom
Born radius, converted: 1.45509 bohr
Higher relative permittivity: 3.9 (no unit)
Lower relative permittivity: 2.5 (no unit)
Reciprocal of higher permittivity: 0.256410 (no unit)
Reciprocal of lower permittivity: 0.400000 (no unit)
Difference of reciprocals: 0.143590 (no unit)
Hartree energy: 27.21139 eV
Charging work in vacuum, numerical: 0.34362 hartree
Charging work, higher permittivity: 0.08811 hartree
Charging work, lower permittivity: 0.13745 hartree
Solvation, higher permittivity, numerical: -0.25551 hartree
Solvation, lower permittivity, numerical: -0.20617 hartree
Solvation loss, numerical: 0.04934 hartree
Solvation loss, Born formula: 0.04934 hartree
Solvation loss, Born formula: 1.343 eV
Vacuum self-energy of charged ball: 0.4123 hartree
Solvation loss of charged ball: 0.04934 hartree
Solvation loss at doubled radius: 0.02467 hartree
Local pocket radius: 10.0 bohr
Solvation loss with local pocket: 0.00718 hartree
Solvation loss with local pocket: 0.195 eV
Pocket loss over uniform loss: 0.1455 (no unit)
```
